# An undoped slab's Fermi level does not reproduce semiconductor electrode bias

Moving the Fermi level of a thin undoped slab inside its band gap leaves the slab's charge, electron density and electric field unchanged, apart from thermally excited carriers. It therefore does not reproduce the bias of a doped semiconductor electrode. In depletion, such an electrode exposes ionised donors and, unless it is very heavily doped or has many charged surface states, drops most of the bias across them. For $V_T=k_BT/e$, and band bending much larger than $V_T$, the depletion bias $U$ and the positive electrode charge per area $\sigma$ obey

$$U=V_T+\frac{\sigma^2}{2\varepsilon eN_D}+\frac{\sigma}{C_H}. \tag{1}$$

Here $\varepsilon$ is the permittivity, $N_D$ the donor density and $C_H$ the capacitance per area of the Helmholtz layer, the thin charge-free layer between electrode and ions. The statement about the slab requires that no surface or adsorbate states lie in the gap.

Throughout, the solution is at potential zero and the Fermi level $\mu$ is an electron energy measured from that zero. An electron at potential $\phi$ has energy $-e\phi$. The bias $U>0$ means that $\mu$ has been lowered by $eU$ from flat band, the condition in which an n-type electrode has no band bending and no charge.

## A slab that ignores its Fermi level

Consider layers $j=1,\dots,M$ spaced by $a=0.25$ nm. Each layer has a surface cell of area $A=0.125$ nm² containing two sites, with energies $+\Delta$ and $-\Delta$, and two electrons. Electrons hop with amplitude $t$ between unlike neighbours, within a layer and between adjacent layers. At each in-plane wavevector the Hamiltonian without electrostatic potential is

$$H_0=\begin{pmatrix}\Delta & B\\ B&-\Delta\end{pmatrix},$$

where the real symmetric matrix $B$ acts on the layer index and contains all hopping. In $H_0^2$ the off-diagonal blocks are $\Delta B-B\Delta=0$, and both diagonal blocks are $\Delta^2+B^2$. Since $B^2$ has no negative eigenvalue, every energy satisfies $|E|\ge\Delta$. There is a gap of at least $2\Delta$ and no surface state in it. With $\Delta=1.7$ eV and $t=0.6$ eV, an eight-layer slab, 2.0 nm thick, has band edges at $\pm1.700$ eV.

Each layer is also neutral when the lower band is full. To see this, send a state with site amplitudes $(u,v)$ to $(-v,u)$. If $\Delta u+Bv=Eu$ and $Bu-\Delta v=Ev$, then

$$-\Delta v+Bu=Ev=-E(-v),\qquad -Bv-\Delta u=-Eu.$$

The new state has energy $-E$ and the same weight $|u_j|^2+|v_j|^2$ on every layer. All states together have weight 2 on a layer for each spin, because a layer has two sites. The filled half therefore has weight 1, and the two spins give two electrons.

Now add electrostatics. Adjacent layers are coupled by a background permittivity of 4.0, the front layer faces the solution through $C_H=20$ µF/cm², and no field leaves the back. If $\phi_j=0$ everywhere, every layer is neutral, and neutral layers produce $\phi_j=0$. At zero temperature this solution holds for every $\mu$ between $-1.7$ and $+1.7$ eV. The Fermi level has moved through the gap without moving an electron.

At 298.15 K the calculation gives the following charges per surface cell.

| $\mu$ (eV) | slab charge ($e$) |
|---:|---:|
| $-2.0$ | $+4.89\times10^{-2}$ |
| $-1.0$ | $+3.0\times10^{-12}$ |
| $+1.0$ | $-3.0\times10^{-12}$ |
| $+2.0$ | $-4.89\times10^{-2}$ |

The charges beyond the edges are holes in the valence band and electrons in the conduction band. They are not ionised donors, since the slab has none. At $\mu=+2.0$ eV the Helmholtz layer carries $-0.314$ V. This slightly exceeds in size the 0.300 V by which $\mu$ has passed the edge: thermal occupation lets the slab charge while the edge at the front layer, raised to $1.700+0.314=2.014$ eV, is still 14 meV above $\mu$. The potential falls further inside the slab, to $-0.49$ V at the back layer, so the lowest conduction level of the charged slab lies higher still, 76 meV above $\mu$.

The energies tell the same story. The grand potential is $\Omega=E-TS-\mu N$, with $E$ the energy, $S$ the entropy and $N$ the electron number. At equilibrium $\partial\Omega/\partial\mu=-N$. While $N$ is constant, integration gives

$$\Omega(\mu_2)-\Omega(\mu_1)=-N(\mu_2-\mu_1).$$

For two structures with equal $N$ the right-hand sides cancel, so their energy difference does not depend on $\mu$. If their electron numbers differ by $\Delta N$, the difference shifts by $-\Delta N(\mu_2-\mu_1)$. This is the price of electrons taken from the reservoir, not a response of the surface to a field.

As a stand-in for a changed surface, raise one front site by 0.5 eV. Between $\mu=-1$ and $+1$ eV the energy difference between the two structures changes by less than $10^{-9}$ meV. Between $-1$ and $+2$ eV, where the slab becomes charged, it changes by 6.27 meV.

## The same material as a doped electrode

Take forty layers of the same material, 10.0 nm in all, and add donors at $2.0\times10^{19}$ cm⁻³. This heavy doping makes the depletion layer fit into the calculation. The donor charge per layer cell is

$$q_d=eN_DAa=0.020\times0.125\times0.25\,e=6.25\times10^{-4}\,e.$$

Flat band lies at $\mu=1.546$ eV. A bias of 1.0 V puts $\mu$ at 0.546 eV, well inside the gap, yet the electrode now carries $0.01316\,e$ per cell. This is the charge of $0.01316/0.000625=21$ layers of donors, or 5.3 nm. The undoped slab at the same $\mu$ has no charge on its front layer to the printed precision.

Equation (1), derived below, needs one correction for charge that sits on sheets. Let $q$ be the charge per cell, equal to that of $n=q/q_d$ depleted layers, and let $C_\ell$ be the capacitance per cell between adjacent layers. Behind layer $j$ lies the charge $q-jq_d$, so the drop across the depleted layers is

$$\sum_{j=1}^{n-1}\frac{q-jq_d}{C_\ell}
=\frac{q_d}{C_\ell}\frac{n(n-1)}2
=\frac{q^2}{2C_\ell q_d}-\frac{q}{2C_\ell}.$$

The last term is absent for uniformly spread donors. The permittivity, measured separately on an undoped slab with a charge behind it, is 5.371. With $\varepsilon_0=0.05526\,e$/(V nm), this gives $C_\ell=5.371\times0.05526\times0.125/0.25=0.1484\,e$/V. The Helmholtz capacitance per cell is $0.1560\,e$/V. For $q=0.01316\,e$ the bias is then

$$\begin{aligned}
U&=V_T+\frac{q^2}{2C_\ell q_d}-\frac q{2C_\ell}+\frac q{AC_H}\\
&=0.026+0.934-0.044+0.084=1.00\ \text{V}.
\end{aligned}$$

Solved for the charge, the law predicts 0.00910 and $0.01316\,e$ at 0.5 and 1.0 V. The self-consistent quantum calculation gives 0.00909 and $0.01316\,e$. Doubling the bias does not double the charge, as it would in a fixed capacitor.

## The general statement

**Undoped slab.** Let a slab in a mean-field description have a neutral solution with band edges $E_v<E_c$ and no states between them. At zero temperature the same density and potential remain a solution for every $\mu$ in $(E_v,E_c)$. If the electron interaction is purely electrostatic, with linear dielectric surroundings, the solution is unique.

**Doped electrode.** Let a thick n-type electrode have uniform, fully ionised donors, a linear dielectric response, dilute electrons and negligible holes. Let it be in the dark, pass no current and have no charged surface states. In depletion by many $V_T$, its charge obeys (1).

### Proof for the slab

At zero temperature, states below $\mu$ are filled and those above are empty. In the potential of the neutral solution, moving $\mu$ between $E_v$ and $E_c$ passes no state. The occupations, the density and hence the potential produced by that density are unchanged, so the solution is still self-consistent.

For uniqueness, collect the potentials in a vector $\phi$. Let $K$ be the positive definite capacitance matrix, $Q^{\rm fix}$ the fixed positive charges and $n_j$ the electron populations. Consider

$$G(\phi)=\Omega_{\rm band}(\phi)+\phi^{\mathsf T}Q^{\rm fix}-\tfrac12\phi^{\mathsf T}K\phi .$$

Since $\partial\Omega_{\rm band}/\partial\phi_j=-en_j$, the condition $\partial G/\partial\phi_j=0$ reads $(K\phi)_j=Q_j^{\rm fix}-en_j$, which is the Poisson equation. The band term is a minimum, over all choices of orbitals and their occupations, of expressions linear in $\phi$. A minimum of linear functions is concave. The last term is strictly concave, so $G$ is too, and it has at most one stationary point. With an approximate exchange-correlation functional the neutral solution persists by the first argument, but this proof no longer excludes others.

At finite temperature, a state at $E>\mu$ has occupation

$$f=\frac1{e^{(E-\mu)/k_BT}+1}<e^{-(E-\mu)/k_BT}.$$

Near the conduction edge, but still several $k_BT$ below it, electrons dominate and the slab charge varies as $e^{\mu/k_BT}$. Between $\mu=1.2$ and 1.3 eV the computed slope of $\ln|Q|$, multiplied by $k_BT$, is 0.9999 against the expected 1.

### Proof for the electrode

Let $x$ run inward from the surface. Deep inside, neutrality fixes the distance between band edge and Fermi level. Lowering $\mu$ by $eU$ must lower the band edge by the same amount, so $\phi(\infty)=U$. Dilute electrons follow Boltzmann statistics, and

$$\varepsilon\phi''=-eN_D\left[1-e^{(\phi-U)/V_T}\right].$$

Integrating the charge density over the electrode gives $\sigma=-\varepsilon[\phi'(\infty)-\phi'(0)]=\varepsilon\phi'(0)$, because the field vanishes deep inside. The Helmholtz layer gives $\phi(0)=\sigma/C_H$. Define the band bending $\psi=U-\phi(0)$.

Multiply the Poisson equation by $\phi'$. The left side becomes $\tfrac12\varepsilon\,(\phi'^2)'$, and integration from the surface to the interior yields

$$\begin{aligned}
-\frac{\varepsilon}{2}\phi'(0)^2
&=-eN_D\left[\phi-V_Te^{(\phi-U)/V_T}\right]_{\phi(0)}^{U}\\
&=-eN_D\left[\psi-V_T+V_Te^{-\psi/V_T}\right].
\end{aligned}$$

With $\phi'(0)=\sigma/\varepsilon$, multiplication by $-2\varepsilon$ gives

$$\sigma^2=2\varepsilon eN_D\left[\psi-V_T+V_Te^{-\psi/V_T}\right]. \tag{2}$$

For $\psi\gg V_T$ the exponential is negligible, and $\psi=V_T+\sigma^2/(2\varepsilon eN_D)$. Adding $\phi(0)=\sigma/C_H$ gives (1). The term $V_T$ comes from the electron tail at the inner edge of the depletion layer.

Define the depletion width by $W=\sigma/(eN_D)$. Differentiating (1) gives the capacitance per area $C=d\sigma/dU$:

$$\frac1C=\frac{dU}{d\sigma}=\frac{\sigma}{\varepsilon eN_D}+\frac1{C_H}
=\frac W\varepsilon+\frac1{C_H}. \tag{3}$$

The space-charge and Helmholtz layers act as capacitors in series.

In the opposite limit, $\psi\ll V_T$, the expansion $e^{-\psi/V_T}\simeq1-\psi/V_T+\psi^2/(2V_T^2)$ reduces (2) to

$$\sigma=\frac{\varepsilon\psi}{\lambda},\qquad \lambda=\sqrt{\frac{\varepsilon V_T}{eN_D}}.$$

A small bias is screened over the Debye length $\lambda$. To contain the space charge, a slab must be several $\lambda$ thick at small bias and thicker than $W$ in depletion.

## Why doping the thin slab is not enough

A doped slab of thickness $L\ll W$ loses its mobile electrons early in the bias sweep. Its charge then stays at $eN_DL$ while $\mu$ crosses the rest of the gap. With no field at the back, Gauss's law gives $\varepsilon\phi'(x)=eN_D(L-x)$, and the internal drop is

$$\int_0^L\frac{eN_D(L-x)}{\varepsilon}\,dx=\frac{eN_DL^2}{2\varepsilon}.$$

The charge is $L/W$ times that of the thick electrode, and the drop is about $(L/W)^2$ times.

The missing donors can instead be represented by a sheet of charge $\sigma$ behind an undoped slab, with the slab's own $\mu$ kept in the gap. The field in the slab is then $\sigma/\varepsilon$. In the real electrode the field at depth $x$ is $(\sigma-eN_Dx)/\varepsilon$, smaller by the fraction $x/W$. The electrode bias belonging to this $\sigma$ follows from (1); the position of $\mu$ in the slab's gap does not determine it.

This was tested at atomic scale by placing the charge of the thick model electrode at 1.0 V behind the eight-layer slab, at the same $\mu$. Leaving donor charge aside, the front layer carries $0.00331\,e$ per cell, against $0.00314\,e$ in the thick electrode. The excess is 5% of the thick-electrode value. An excess of about this size is expected, because the front layer's charge follows the field just behind it, and in the thick electrode the donors in the front layer reduce that field by $q_d/q=0.000625/0.01316=4.7\%$.

The back charge must not pull electrons into the slab. Here the potential is $0.01316/0.1560=0.084$ V at the front and rises by about $7\times0.01316/0.1484=0.62$ V to the back. The conduction edge there is near $1.70-0.70=1.00$ eV, still 0.45 eV above $\mu$. A thicker slab or a larger charge would eventually violate this condition.

## A zinc oxide electrode

Consider n-type ZnO in an aqueous electrolyte, with rough typical values: gap 3.4 eV, relative permittivity 8.5, donor density $10^{17}$ cm⁻³ and $C_H=20$ µF/cm². The depletion bias is 1.0 V. In the units used here, $\varepsilon=8.5\times0.05526=0.4697\,e$/(V nm), $N_D=10^{-4}$ nm⁻³ and $C_H=1.248\,e$/(V nm²).

Solving (1) gives $\sigma=0.00953\,e$/nm², or 0.153 µC/cm². The terms add up as

$$0.0257+\frac{0.00953^2}{2\times0.4697\times10^{-4}}+\frac{0.00953}{1.248}
=0.026+0.967+0.008=1.00\ \text{V}.$$

The depletion width is $0.00953/10^{-4}=95$ nm, and the surface field is $0.00953/0.470=0.0203$ V/nm, or 0.20 MV/cm. The semiconductor takes 0.992 V and the Helmholtz layer 7.6 mV. Equation (3) gives 0.0787 µF/cm². A numerical solution of the nonlinear Poisson equation gives the same charge and capacitance to the digits printed.

A 2 nm slab spans 2.1% of the depletion width. It is also thinner than the Debye length, $\sqrt{0.470\times0.0257/10^{-4}}=11$ nm. At the same $\mu$, three versions of the slab behave as follows:

- Undoped, it holds a negative charge of at most about $4\times10^{-20}$ µC/cm² from thermally excited electrons. This is an estimate with bulk bands; confinement lowers it further.
- Doped like the electrode, it holds 0.0032 µC/cm² and drops 0.43 mV internally.
- With $0.00953\,e$/nm² behind it, it has the electrode's surface field. The outer 2 nm of the real electrode drop 40 mV.

Putting one donor into a cell of 1 nm² and 2 nm thickness would mean $5\times10^{20}$ cm⁻³. Once ionised, its charge of $1\,e$/nm² is about 100 times the charge required.

The weak field also limits the criticism. Even without dielectric screening it would be only $0.00953/0.05526=0.17$ V/nm, which changes the energy of a water molecule, with its dipole of $0.039\,e$ nm, by at most about 7 meV. Two opposite orientations then differ by at most about 13 meV. For comparing surface structures with equal electron numbers and dipoles of this size, a neutral slab can therefore be a reasonable first approximation at this doping. What it lacks is the field, the capacitance and the relation between surface charge and electrode potential.

## Where real electrodes depart from the law

Equation (1) assumes that there are no charged surface states. A density of $9.5\times10^{11}$ cm⁻², about one state per 100 nm², can hold as much charge as the whole depletion layer. If such states give up electrons and so hold a positive charge $\sigma_s$, the Helmholtz term in (1) becomes $(\sigma+\sigma_s)/C_H$, while $\sigma$ still denotes the donor charge. At $\sigma_s=0.00953\,e$/nm² this adds 7.6 mV. A hundred times that charge adds 0.76 V and moves most of a 1 V bias out of the semiconductor. An undoped slab with such states does charge inside the gap, but it still has no donor space charge.

Heavy doping also shifts the division. Neglecting $V_T$, (1) makes the two drops equal when $\sigma=C_H\psi$ and $\sigma^2=2\varepsilon eN_D\psi$, hence at $N_D=C_H^2\psi/(2\varepsilon e)$. For $\psi=0.5$ V and the ZnO values this is about $8\times10^{20}$ cm⁻³. But (1) no longer holds there. The electrons are degenerate, with a Fermi energy 1.0 to 1.3 eV above the band edge, depending on how far the band departs from a parabola, so a band bending of 0.5 V does not empty the surface of electrons. The charge is then smaller than (1) gives, and in a semiclassical estimate equal drops would need about $4\times10^{21}$ to $3\times10^{22}$ cm⁻³ over the same range of band shapes. These densities lie beyond the reach of the estimate itself. The Fermi energy would be about 2 eV above the band edge at the lower value and about 15 eV at the upper, which approaches the density of zinc atoms in ZnO, $4\times10^{22}$ cm⁻³. They show only that equal drops need far more donors than (1) suggests.

For the example itself the other corrections to the laterally averaged charge and bias are small:

- **Electrolyte.** The diffuse ionic layer in a 0.1 M salt adds 2.1 mV.
- **Donors.** With a donor depth of 0.05 eV, 75% are ionised in the bulk, which changes the bias offset by 1.0 mV. Their mean spacing of 21.5 nm is not negligible beside $W$, so the uniform charge is a lateral average. For randomly placed donors and a perfectly screening solution, the local surface field lies between 0.84 and 1.22 times its average over about nine tenths of the surface.
- **Dielectric anisotropy.** Permittivities of 7.8 and 8.8 give widths differing by 6% at equal band bending.
- **Carriers.** The bulk electron density is 3% of the band's effective density of states, so Boltzmann statistics hold. At the surface $\mu$ is 2.3 eV above the valence edge, so in equilibrium there is no inversion.
- **Tunnelling and breakdown.** The energy scale for tunnelling through the depletion barrier is 4.0 meV, below $k_BT=25.7$ meV. The band bending is 0.29 of the gap, too little for interband tunnelling, which would find no final states, or for impact ionisation.

Confinement matters for the slab instead. A hard-wall estimate widens the gap of a 2 nm slab by 0.53 eV. This overstates the effect, since walls 3 eV high give 0.3 to 0.4 eV, depending on the electron and hole masses assumed inside them, but the slab's band edges still need correction before they are used to locate the flat-band potential. Illumination and current flow lie outside (1), because the carriers then no longer share one Fermi level. The numerical output below lists the values for both models.

## Values computed for the example and the checks

```
MODEL SLAB (tight binding, not ZnO)
temperature 298.15 K; kT 25.69 meV
half gap 1.7 eV; hopping 0.6 eV; background eps 4.0
layer spacing 0.25 nm; cell area 0.125 nm2
thin slab 8 layers = 2.0 nm; band edges +-1.700 eV
charge at mu -1.0 eV: 3.002e-12 e/cell
charge at mu +1.0 eV: -3.006e-12 e/cell
charge at mu -2.0 eV: 4.893e-02 e/cell
charge at mu +2.0 eV: -4.893e-02 e/cell
Helmholtz drop at mu +2.0 eV: -0.314 V
thermal exponent slope times kT: 0.9999
front-site shift defining second structure: 0.5 eV
energy-difference change, mu -1 to +1 eV: 5.51e-10 meV
energy-difference change, mu -1 to +2 eV: 6.27 meV
measured slab permittivity: 5.371
thick electrode 10.0 nm; donors 2.0e+19 cm^-3
flat-band mu: 1.546 eV
doped charge at 0.5 V: computed 0.00909, law 0.00910 e/cell
doped charge at 1.0 V: computed 0.01316, law 0.01316 e/cell
front-layer charge, thick biased: 0.00314 e/cell
front-layer charge, thin with back charge: 0.00331 e/cell
front-layer charge, thin bare: 0.00e+00 e/cell
ZnO ELECTRODE (rough typical parameters)
gap 3.4 eV; eps 8.5; masses 0.25, 0.6 m_e
donors 1.0e+17 cm^-3; bias 1.0 V; slab 2.0 nm
Helmholtz capacitance 20.0 uF/cm2
charge: law 0.1527, Poisson 0.1527 uC/cm2
charge number density 0.00953 e/nm2
depletion width 95.3 nm; surface field 0.203 MV/cm
space-charge drop 0.9924 V; Helmholtz drop 7.63 mV
capacitance: law 0.0787, Poisson 0.0787 uF/cm2
drop in outer 2 nm 40.1 mV; L/W 2.10 %
doped thin slab: charge 0.00320 uC/cm2, drop 0.426 mV
undoped thin slab charge, bulk-band estimate: 4.0e-20 uC/cm2
one donor in 1 nm2 x 2 nm means 5.0e+20 cm^-3
NEGLECTED EFFECTS
surface states holding all the charge: 9.53e+11 cm^-2
diffuse-layer drop, 0.1 M 1:1 salt, water eps 78: 2.12 mV
donor depth 0.05 eV: bulk ionised fraction 0.748
resulting bias offset change: 0.99 mV
degeneracy n/Nc 0.0322; bulk Ec-mu 0.0883 eV
surface mu-Ev 2.319 eV (inversion remote)
barrier tunnelling energy E00 4.03 meV
interband tunnelling exponent 887
band bending/gap 0.292 (impact ionisation needs >= 1)
width ratio for eps 8.8 against 7.8: 1.062
hard-wall gap widening of 2 nm slab: 0.533 eV
mean donor spacing 21.5 nm
```
